**Pauli blockade and its lifting in a double quantum dot**

The program compares dwell-time formulas for the current with an 18-state Lindblad equation built from fermion operators. The detuning `eps` is the (1,1) energy minus the (0,2) singlet energy, and `D_ST` is the (0,2) singlet-triplet splitting. `Gs` and `Gd` are lead rates per spin and orbital, `t1` and `t2` couple the left orbital to the two right orbitals, and `w1` and `w2` are the matching inelastic rates. The program asserts the spin selection rules, the mean of 1/3 electron passed before trapping, the thermal escape law, and the forward and reverse current formulas in their stated limits. It also asserts that the current peak follows `D_ST` for two splittings, and that closing the excited triplet channel restores the blockade. The last lines size finite valley relaxation, nuclear fields, cotunnelling, a 1 K temperature and the nearest omitted charge state.

## Numerical check

```python
"""Pauli spin blockade of a series double quantum dot.

Result under test: near the (1,1)-(0,2) transition, forward current
(source -> left dot -> right dot -> drain) is blocked by (1,1) triplets,
reverse current is not, and forward current returns when the detuning
eps = E(1,1) - E_singlet(0,2) reaches the (0,2) singlet-triplet splitting.
With fast orbital relaxation and a remote excited singlet,
    I_forward = e / [1/(2 Gs) + tau_S/4 + 3 tau_T/4],
where Gs is the source rate per spin and tau_S, tau_T are dwell times of
singlets and triplets from loading to exit into the drain.
The other side of the test is a Lindblad equation in fermion Fock space.

Orbitals: L (left dot), R1 and R2 (right dot, ground and excited).
D: R2-R1 splitting, K: effective exchange, so D_ST = D - K.
t1, t2: tunnel couplings L-R1 and L-R2. w1, w2: inelastic rates.
Energies are in meV from the (1,1) addition level; rates are in 1/ns.
"""
import numpy as np
from scipy.constants import hbar, e, k
from scipy.special import expit

HB = hbar / e * 1e12          # meV ns
KB = k / e * 1e3              # meV / K
PA = e * 1e21                 # pA for one electron per ns

BASE = dict(D=0.35, K=0.05, t1=0.002, t2=0.002, Gs=0.2, Gd=0.2,
            w1=0.02, w2=0.02, relax=0.1, T=0.1,
            mu_high=0.15, mu_low=-0.85)

# Fermion operators; mode order L up, L down, R1 up, R1 down, R2 up, R2 down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
modes = []
for m in range(6):
    op = np.eye(1)
    for j in range(6):
        factor = parity if j < m else (lower if j == m else np.eye(2))
        op = np.kron(op, factor)
    modes.append(op)
number = [a.T @ a for a in modes]
nL_full = np.diag(number[0] + number[1]).round().astype(int)
nR_full = np.diag(sum(number[2:])).round().astype(int)
allowed = [(0, 1), (1, 1), (0, 2)]
keep = [i for i in range(64) if (nL_full[i], nR_full[i]) in allowed]


def restrict(x):
    return x[np.ix_(keep, keep)]


def hop(to, frm):
    """Spin-conserving transfer of one electron between orbitals."""
    return restrict(sum(modes[2 * to + s].T @ modes[2 * frm + s]
                        for s in (0, 1)))


def spin(orbitals):
    """S_plus and S_z of a set of orbitals, in the full Fock space."""
    plus = sum(modes[2 * o].T @ modes[2 * o + 1] for o in orbitals)
    z = sum(number[2 * o] - number[2 * o + 1] for o in orbitals) / 2
    return plus, z


c = [restrict(a) for a in modes]
nL = np.diag(nL_full[keep]).astype(float)
nR = np.diag(nR_full[keep]).astype(float)
n1 = restrict(number[2] + number[3])
n2 = restrict(number[4] + number[5])
DIM = len(keep)
ONE = np.eye(DIM)
p1, z1 = spin([1])
p2, z2 = spin([2])
dot12 = z1 @ z2 + (p1 @ p2.T + p1.T @ p2) / 2
exchange = restrict(2 * dot12 + (number[2] + number[3])
                    @ (number[4] + number[5]) / 2)
p_all, z_all = spin([0, 1, 2])
S2 = restrict(p_all.T @ p_all + z_all @ z_all + z_all)
in02 = np.diag((np.diag(nR) == 2).astype(float))
to_R1, to_R2, R2_to_R1 = hop(1, 0), hop(2, 0), hop(1, 2)


def spin_vector(orbitals):
    plus, z = spin(orbitals)
    return [restrict((plus + plus.T) / 2),
            restrict((plus - plus.T) / 2j), restrict(z)]


SPIN_L, SPIN_R = spin_vector([0]), spin_vector([1, 2])


def static_energy(eps, D, K):
    return -eps * in02 + D * n2 - K * exchange


def components(x, E, V):
    """Split x by the energy released, initial minus final."""
    y = V.T @ x @ V
    released = np.round(E[None, :] - E[:, None], 7)
    active = np.abs(y) > 1e-11
    return [(w, V @ np.where(active & (released == w), y, 0) @ V.T)
            for w in np.unique(released[active])]


def generator(eps, forward=True, fields=None, **change):
    """Liouvillian and the operators of current at source and drain."""
    p = {**BASE, **change}
    kT = KB * p['T']
    mu_s, mu_d = p['mu_high'], p['mu_low']
    if not forward:
        mu_s, mu_d = mu_d, mu_s
    H0 = static_energy(eps, p['D'], p['K'])
    E, V = np.linalg.eigh(H0)
    H = H0 + p['t1'] * (to_R1 + to_R1.T) + p['t2'] * (to_R2 + to_R2.T)
    if fields is not None:
        H = H + sum(fields[0][i] * SPIN_L[i] + fields[1][i] * SPIN_R[i]
                    for i in range(3))
    jumps = []
    at_source, at_drain = np.zeros((DIM, DIM)), np.zeros((DIM, DIM))
    for m in range(6):
        rate, mu = (p['Gs'], mu_s) if m < 2 else (p['Gd'], mu_d)
        for w, x in components(c[m], E, V):
            r_out = rate * expit((w - mu) / kT)
            r_in = rate * expit((mu - w) / kT)
            jumps += [(r_out, x), (r_in, x.T)]
            net_out = r_out * x.T @ x - r_in * x @ x.T
            if m < 2:
                at_source -= net_out
            else:
                at_drain += net_out
    for rate, op in ((p['w1'], to_R1), (p['w2'], to_R2),
                     (p['relax'], R2_to_R1)):
        if rate > 0:
            for w, x in components(op, E, V):
                jumps += [(rate * expit(w / kT), x),
                          (rate * expit(-w / kT), x.T)]
    loss = sum(r * x.T @ x for r, x in jumps)
    Heff = H / HB - 0.5j * loss
    Lv = np.kron(-1j * Heff, ONE) + np.kron(ONE, 1j * Heff.conj())
    for r, x in jumps:
        if r > 1e-25:
            Lv += r * np.kron(x, x)
    return Lv, at_source, at_drain


def steady(eps, forward=True, **change):
    Lv, at_source, at_drain = generator(eps, forward, **change)
    Lv[0] = ONE.ravel()
    rhs = np.zeros(DIM * DIM, complex)
    rhs[0] = 1
    rho = np.linalg.solve(Lv, rhs).reshape(DIM, DIM)
    return (rho, np.trace(at_source @ rho).real,
            np.trace(at_drain @ rho).real)


def current(eps, forward=True, **change):
    """Electrons per ns from source to drain."""
    return steady(eps, forward, **change)[2]


def dwell(t, delta, exit_rate, inelastic, T):
    """Mean time from entry in level a to exit from level b."""
    ab = inelastic * expit(delta / (KB * T))
    ba = inelastic * expit(-delta / (KB * T))
    g = (exit_rate + ab + ba) / 2
    w = 2 * (t / HB)**2 * g / ((delta / HB)**2 + g**2)
    return (1 + (w + ba) / exit_rate) / (w + ab) + 1 / exit_rate


def forward_formula(eps, d_st, triplet_exit, T):
    b = BASE
    tau_s = dwell(np.sqrt(2) * b['t1'], eps, 2 * b['Gd'], 2 * b['w1'], T)
    tau_t = dwell(b['t2'], eps - d_st, triplet_exit, b['w2'], T)
    return 1 / (1 / (2 * b['Gs']) + tau_s / 4 + 3 * tau_t / 4)


def reverse_formula(eps, T):
    b = BASE
    tau = dwell(np.sqrt(2) * b['t1'], -eps, b['Gs'], 2 * b['w1'], T)
    return 1 / (1 / b['Gd'] + tau)


def close(x, y, tol):
    assert abs(x - y) <= tol * abs(y), (x, y, tol)


b = BASE
D_ST = b['D'] - b['K']
kT = KB * b['T']

# Exclusion, from the operator algebra alone
diag1, diag2 = np.diag(n1).round(), np.diag(n2).round()
g11 = [i for i in range(DIM) if nL[i, i] == 1 and diag1[i] == 1]
g02 = [i for i in range(DIM) if diag1[i] == 2]
x02 = [i for i in range(DIM) if diag1[i] == 1 and diag2[i] == 1]
assert len(g02) == 1 and abs(S2[g02[0], g02[0]]) < 1e-12
s_val, s_vec = np.linalg.eigh(S2[np.ix_(g11, g11)])
assert np.allclose(s_val, [0, 2, 2, 2])
amp1 = to_R1[np.ix_(g02, g11)] @ s_vec
amp2 = to_R2[np.ix_(x02, g11)] @ s_vec
singlet_amp = np.linalg.norm(amp1[:, 0])
triplet_amp = np.linalg.norm(amp1[:, 1:])
excited_amp = np.linalg.norm(amp2[:, 1])
close(singlet_amp, np.sqrt(2), 1e-12)
assert triplet_amp < 1e-12
close(excited_amp, 1.0, 1e-12)
H_test = static_energy(0.0, b['D'], b['K'])
e_x, v_x = np.linalg.eigh(H_test[np.ix_(x02, x02)])
assert np.allclose(e_x[:3], D_ST)
close(e_x[3], b['D'] + b['K'], 1e-12)
s2_x = v_x.T @ S2[np.ix_(x02, x02)] @ v_x
assert np.allclose(np.diag(s2_x), [2, 2, 2, 0])

# Spin content after loading an unpolarised (0,1) state
g01 = [i for i in range(DIM) if nL[i, i] == 0 and nR[i, i] == 1
       and diag1[i] == 1]
rho01 = np.zeros((DIM, DIM))
for i in g01:
    rho01[i, i] = 0.5
loaded = sum(c[s].T @ rho01 @ c[s] for s in (0, 1))
triplet_fraction = np.trace(S2 @ loaded) / 2 / np.trace(loaded)
close(triplet_fraction, 0.75, 1e-12)

# Electrons passed before trapping when triplets have no exit
closed = dict(t2=0.0, w2=0.0)
Lv, _, drain_op = generator(0.0, T=0.05, **closed)
start = np.zeros((DIM, DIM), complex)
start[g01[0], g01[0]] = 1
s_small = 1e-7
total = np.linalg.solve(s_small * np.eye(DIM**2) - Lv, start.ravel())
passed = np.trace(drain_op @ total.reshape(DIM, DIM)).real
close(passed, 1 / 3, 1e-4)

# In this model thermal escape is then the only way out
kappa = b['Gs'] * expit(-b['mu_high'] / kT)
I_closed = current(0.0, **closed)
close(I_closed, kappa / 3, 1e-2)

# Dwell-time formula, excited singlet moved far away at the same D_ST;
# the triplet then leaves only from its excited orbital
for eps in (0.0, 0.15, 0.30, 0.45):
    full = current(eps, D=50 + D_ST, K=50.0, T=0.05)
    close(full, forward_formula(eps, D_ST, b['Gd'], 0.05), 2e-3)
# Example levels with fast orbital relaxation: two triplet exits
for eps in (0.0, 0.15):
    close(current(eps, relax=20.0),
          forward_formula(eps, D_ST, 2 * b['Gd'], b['T']), 1e-2)
# Reverse polarity
for eps in (0.0, -0.05):
    close(-current(eps, False), reverse_formula(eps, b['T']), 2e-3)

# Worked example and controls
rho0, I_s, I_fwd = steady(0.0)
close(I_s, I_fwd, 1e-3)
P11 = np.zeros((DIM, DIM))
for i in g11:
    P11[i, i] = 1
trapped = np.trace(P11 @ S2 @ rho0).real / 2
P_trip = S2 / 2 * np.diag(nL + nR)[:, None].__eq__(2)
P_sing = (ONE - S2 / 2) * np.diag(nL + nR)[:, None].__eq__(2)
assert np.abs(P_sing @ rho0 @ P_trip).max() < 1e-8
I_rev = -current(0.0, False)
assert trapped > 0.99 and I_rev > 100 * I_fwd
I_rev_wide = -current(0.0, False, mu_high=0.5)
assert I_rev_wide > 100 * I_fwd

detunings = (0.0, 0.15, 0.25, 0.30, 0.45)
I_sim = [current(x) for x in detunings]
I_for = [forward_formula(x, D_ST, 2 * b['Gd'], b['T']) for x in detunings]
assert I_sim[3] > 100 * I_fwd and I_sim[4] > 5 * I_sim[1]
I_res_closed = current(D_ST, **closed)
assert I_res_closed < 1e-3 * I_sim[3]
I_no_bath = current(0.45, w1=0.0, w2=0.0)
assert I_no_bath < 0.2 * I_sim[4]

peaks = []
for D in (0.25, 0.35):
    grid = D - b['K'] + np.arange(-8, 9) * 1e-3
    values = [current(x, D=D) for x in grid]
    peaks.append(grid[int(np.argmax(values))])
    assert abs(peaks[-1] - (D - b['K'])) < 1.5e-3

# Sizes of effects outside the simple explanation
I_fast = current(0.0, relax=20.0)
rng = np.random.default_rng(7)
nuclear = 2e-6
draws = nuclear * rng.normal(size=(8, 2, 3))
I_nuc = [np.mean([current(x, fields=h) for h in draws])
         for x in (0.0, 0.15)]
I_nuc_closed = np.mean([current(0.15, fields=h, **closed) for h in draws])
assert I_nuc_closed > 10 * current(0.15, **closed)
leak = 2 * b['Gd'] * (b['t2'] / D_ST)**2
U, U_mutual, left_valley = 8.0, 2.0, 0.30
cotunnel = (HB * b['Gs']**2 * kT / (2 * np.pi)
            * (1 / b['mu_high'] + 1 / (U - b['mu_high']))**2)
left_load = expit((b['mu_high'] - left_valley) / kT)
I_warm = current(0.0, T=1.0)
I_warm_rev = -current(0.0, False, T=1.0)
assert I_warm_rev / I_warm < I_rev / I_fwd


def charge_energy(l, r, eps):
    return (-U_mutual * l - (U + eps) * r + U * l * (l - 1) / 2
            + U * r * (r - 1) / 2 + U_mutual * l * r)


costs = []
for eps, mu_s, mu_d in ((0.0, b['mu_high'], b['mu_low']),
                        (0.45, b['mu_high'], b['mu_low']),
                        (0.0, b['mu_low'], b['mu_high'])):
    for l, r in allowed:
        for dl, dr, mu in ((1, 0, mu_s), (-1, 0, mu_s),
                           (0, 1, mu_d), (0, -1, mu_d)):
            new = (l + dl, r + dr)
            if min(new) >= 0 and new not in allowed:
                costs.append(charge_energy(*new, eps)
                             - charge_energy(l, r, eps) - (dl + dr) * mu)
margin = min(costs)
assert margin - b['D'] > 10 * kT

print('INPUTS (illustrative double-dot values)')
print(f"temperature {b['T']:.2f} K, kT = {kT*1e3:.2f} ueV")
print(f"bias = {b['mu_high']-b['mu_low']:.2f} mV")
print(f"higher Fermi level = {b['mu_high']:.2f} meV")
print(f"lower Fermi level = {b['mu_low']:.2f} meV")
print(f"right valley splitting D = {b['D']:.2f} meV")
print(f"effective exchange K = {b['K']:.2f} meV")
print(f"D_ST = {D_ST:.2f} meV")
print(f"tunnel couplings t1 = t2 = {b['t1']*1e3:.1f} ueV")
print(f"lead rates Gs = Gd = {b['Gs']*1e9:.1e} 1/s")
print(f"inelastic rates w1 = w2 = {b['w1']*1e9:.1e} 1/s")
print(f"valley relaxation = {b['relax']*1e9:.1e} 1/s")
print('SPIN SELECTION')
print(f'S11 to S02 amplitude / t1 = {singlet_amp:.4f}')
print(f'T11 to ground (0,2) amplitude / t1 = {triplet_amp:.4f}')
print(f'T11 to T02 amplitude / t2 = {excited_amp:.4f}')
print(f'triplet fraction at loading = {triplet_fraction:.4f}')
print(f'electrons passed before trapping = {passed:.4f}')
print('POLARITY AT eps = 0')
print(f'forward current = {I_fwd*PA*1e3:.3f} fA')
print(f'reverse current magnitude = {I_rev*PA:.3f} pA')
print(f'reverse formula = {reverse_formula(0.0, b["T"])*PA:.3f} pA')
print(f'reverse/forward ratio = {I_rev/I_fwd:.0f}')
print(f'forward (1,1) triplet probability = {trapped:.5f}')
print(f'reverse, high level 0.50 meV: {I_rev_wide*PA:.3f} pA')
print(f'forward, T02 closed = {I_closed*PA*1e3:.2e} fA')
print('FORWARD CURRENT: full model; simple formula')
for x, a, f in zip(detunings, I_sim, I_for):
    print(f'eps {x:.2f} meV: {a*PA:.4f} pA; {f*PA:.4f} pA')
print(f'eps = D_ST, T02 closed: {I_res_closed*PA*1e3:.2e} fA')
print(f'eps 0.45 meV, no inelastic: {I_no_bath*PA:.4f} pA')
print(f'peak for D_ST 0.20 meV: {peaks[0]:.3f} meV')
print(f'peak for D_ST 0.30 meV: {peaks[1]:.3f} meV')
print('LIMITS OF THE SIMPLE PICTURE')
print(f'eps 0, fast valley relaxation: {I_fast*PA*1e3:.3f} fA')
print(f'elastic triplet escape, eps 0: {leak*1e9:.2e} 1/s')
print(f'thermal escape to source: {kappa*1e9:.2e} 1/s')
print(f'left-spin flips by source cotunnelling: {cotunnel*1e9:.2e} 1/s')
print(f'nuclear field per component: {nuclear*1e6:.1f} neV')
print(f'mean of eight nuclear-field draws, eps 0: {I_nuc[0]*PA*1e3:.3f} fA')
print(f'mean of eight nuclear-field draws, eps 0.15 meV: {I_nuc[1]*PA*1e3:.3f} fA')
print(f'left valley splitting: {left_valley:.2f} meV')
print(f'source filling at left excited level: {left_load:.2e}')
print(f'at 1 K, eps 0, forward: {I_warm*PA:.3f} pA')
print(f'at 1 K, eps 0, reverse: {I_warm_rev*PA:.3f} pA')
print(f'charging U = {U:.1f} meV, mutual = {U_mutual:.1f} meV')
print(f'least cost of another charge state at the listed bias: {margin:.2f} meV')
print('no test failed')
```

Printed output:

```
INPUTS (illustrative double-dot values)
temperature 0.10 K, kT = 8.62 ueV
bias = 1.00 mV
higher Fermi level = 0.15 meV
lower Fermi level = -0.85 meV
right valley splitting D = 0.35 meV
effective exchange K = 0.05 meV
D_ST = 0.30 meV
tunnel couplings t1 = t2 = 2.0 ueV
lead rates Gs = Gd = 2.0e+08 1/s
inelastic rates w1 = w2 = 2.0e+07 1/s
valley relaxation = 1.0e+08 1/s
SPIN SELECTION
S11 to S02 amplitude / t1 = 1.4142
T11 to ground (0,2) amplitude / t1 = 0.0000
T11 to T02 amplitude / t2 = 1.0000
triplet fraction at loading = 0.7500
electrons passed before trapping = 0.3333
POLARITY AT eps = 0
forward current = 3.994 fA
reverse current magnitude = 10.679 pA
reverse formula = 10.679 pA
reverse/forward ratio = 2674
forward (1,1) triplet probability = 0.99979
reverse, high level 0.50 meV: 4.691 pA
forward, T02 closed = 2.94e-04 fA
FORWARD CURRENT: full model; simple formula
eps 0.00 meV: 0.0040 pA; 0.0038 pA
eps 0.15 meV: 0.0159 pA; 0.0152 pA
eps 0.25 meV: 0.1543 pA; 0.1472 pA
eps 0.30 meV: 10.4873 pA; 12.2042 pA
eps 0.45 meV: 3.4471 pA; 3.2956 pA
eps = D_ST, T02 closed: 2.94e-04 fA
eps 0.45 meV, no inelastic: 0.0148 pA
peak for D_ST 0.20 meV: 0.200 meV
peak for D_ST 0.30 meV: 0.300 meV
LIMITS OF THE SIMPLE PICTURE
eps 0, fast valley relaxation: 3.798 fA
elastic triplet escape, eps 0: 1.78e+04 1/s
thermal escape to source: 5.51e+00 1/s
left-spin flips by source cotunnelling: 1.67e+03 1/s
nuclear field per component: 2.0 neV
mean of eight nuclear-field draws, eps 0: 4.006 fA
mean of eight nuclear-field draws, eps 0.15 meV: 17.857 fA
left valley splitting: 0.30 meV
source filling at left excited level: 2.76e-08
at 1 K, eps 0, forward: 1.399 pA
at 1 K, eps 0, reverse: 8.498 pA
charging U = 8.0 meV, mutual = 2.0 meV
least cost of another charge state at the listed bias: 1.85 meV
no test failed
```
